**The n-ladder of hydrogen: first-order operator plus dilation**

For the non-relativistic hydrogen atom with a clamped nucleus (atomic units, radial functions $R_{nl}$ normalised with $r^2dr$ and positive near the origin), the operator $B_n=r\,d/dr-r/n+n+1$ satisfies $[B_nR_{nl}](\lambda r)=C\,R_{n+1,l}(r)$ with $\lambda=n/(n+1)$, $C=((n+1)/n)^2\sqrt{(n-l)(n+l+1)}$ and $\|B_nR_{nl}\|^2=(n+1)(n-l)(n+l+1)/n$, whereas no differential operator of finite order with polynomial coefficients does this without the dilation. The program builds $R_{nl}$ for $n\le6$ from the Frobenius series and asserts in exact arithmetic the Schrödinger equation, the raising, lowering and $l$-ladder relations with their constants, the norm, the overlap with $R_{nl}$, the energy of the undilated state, $\langle r\rangle$, and the orthogonality and norms of the scaled functions $\varphi_n(\rho)=u_{nl}(n\rho)$, $u=rR$. It asserts symbolically the two factorisation identities and the upward intertwining identity of $A_n^\pm=\pm\rho\,\partial-\rho+n$, and, on test functions, their adjoint relations and the rule for reordering $B_n$ and the dilation. It further asserts that the least-squares distance from 3p to polynomial first-order images of 2p is positive and non-increasing for the degrees tried, that the decay rates differ by $1/6$ for a second-order operator with rational coefficients, and that an operator with an exponential prefactor maps 3p to 4p but not 3s to 4s. Numerical tests cover the optimal dilation found by quadrature, the Taylor series of the dilation, and the ladder applied to finite-difference eigenvectors. The output for 2p to 3p shows $C=4.5$, squared norm $6$, a node moved from $2.1167$ to $3.1751$ Å, and an undilated state of mean energy $-1.1338$ eV against $E_3=-1.5117$ eV with overlap $0.722$ on 3p; the polynomial miss falls from $0.535$ at degree 1 to $2.1\times10^{-4}$ at degree 8.

## Numerical verification

```python
# Hydrogen n-ladder (atomic units, clamped nucleus, R_nl > 0 near r = 0, weight r^2 dr).
# Under test:  B_n = r d/dr - r/n + n + 1,  lam = n/(n+1),
#   [B_n R_nl](lam r) = C R_(n+1)l(r),  C = ((n+1)/n)^2 sqrt((n-l)(n+l+1)),
#   ||B_n R_nl||^2 = (n+1)(n-l)(n+l+1)/n,
# and no finite-order differential operator with polynomial/rational coefficients does this alone.
# Scaled form: rho = r/n, phi_n(rho) = u_nl(n rho), u = r R, A(+/-)_n = +/- rho d - rho + n,
# H_n = -rho^2 d^2 + rho^2 - 2 n rho.  p[n,l]: polynomial part of R, N2: squared norm constant.
import numpy as np, sympy as sp
from scipy.constants import physical_constants as pc
from scipy.integrate import quad
from scipy.optimize import minimize_scalar
from scipy.linalg import eigh_tridiagonal
from scipy.interpolate import CubicSpline

a0 = pc['Bohr radius'][0]*1e10
Eh = pc['Hartree energy in eV'][0]
r = sp.symbols('r', positive=True); ns = sp.symbols('n')
Q = sp.Rational; D = sp.diff
zero = lambda e: sp.expand(e) == 0
part = lambda e, k: sp.expand(e*sp.exp(k*r))      # strip exp(-k r)

def inner(pa, pb, k, w):                          # int pa pb r^w exp(-k r) dr, exact
    P = sp.Poly(sp.expand(pa*pb*r**w), r)
    return sum(c*sp.factorial(m)/sp.sympify(k)**(m+1) for (m,), c in P.terms())

def frobenius(n, l):
    c, s = Q(1), 0
    for m in range(l, n):
        s += c*r**m
        c *= (Q(2*(m+1), n) - 2)/((m+1)*(m+2) - l*(l+1))
    return s

p = {(n, l): frobenius(n, l) for n in range(1, 7) for l in range(n)}
N2 = {k: 1/inner(v, v, Q(2, k[0]), 2) for k, v in p.items()}
R = {k: v*sp.exp(-r/k[0]) for k, v in p.items()}  # unnormalised
Ham = lambda f, l: -(D(f, r, 2) + 2*D(f, r)/r)/2 + l*(l+1)*f/(2*r**2) - f/r
B = lambda f, n: r*D(f, r) - r*f/n + (n+1)*f
Bm = lambda f, n: -r*D(f, r) - r*f/n + (n-1)*f
Ap = lambda f, n: r*D(f, r) - r*f + n*f
Am = lambda f, n: -r*D(f, r) - r*f + n*f
Hs = lambda f, n: -r**2*D(f, r, 2) + r**2*f - 2*n*r*f

# operator identities on an arbitrary function, symbolic n
f = sp.Function('f')(r)
assert zero(Am(Ap(f, ns), ns+1) - Hs(f, ns) - ns*(ns+1)*f)
assert zero(Ap(Am(f, ns+1), ns) - Hs(f, ns+1) - ns*(ns+1)*f)
assert zero(Ap(Hs(f, ns), ns) - Hs(Ap(f, ns), ns+1))
# adjoint relations on functions that are not eigenfunctions
fp, gp = r*(1 + r**3), r**2*(2 - r)
Af, Ag = part(Ap(fp*sp.exp(-r), ns), 1), part(Am(gp*sp.exp(-2*r), ns+1), 2)
assert zero(inner(gp, Af, 3, -2) - inner(Ag, fp, 3, -2))
assert zero(inner(gp, Af, 3, -1) - inner(Ag - gp, fp, 3, -1))
# moving the dilation to the right changes r/n into r/(n+1)
t = sp.sin(r) + r**2*sp.exp(-r); td = t.subs(r, 2*r/3)
assert zero(B(t, 2).subs(r, 2*r/3) - (r*D(td, r) - r*td/3 + 3*td))
assert sp.cancel(part(B(R[2, 1].subs(r, 2*r/3), 2), Q(1, 3))/p[3, 1]).has(r)

phi = {k: sp.expand(k[0]*r*v.subs(r, k[0]*r)) for k, v in p.items()}
for (n, l), Rn in R.items():
    k2, M = Q(2, n), (n-l)*(n+l+1)
    assert zero(Ham(Rn, l) + Rn/(2*n*n))
    assert zero(Hs(phi[n, l]*sp.exp(-r), n) + l*(l+1)*phi[n, l]*sp.exp(-r))
    assert N2[n, l]*inner(phi[n, l], phi[n, l], 2, -1) == Q(1, n*n)
    assert N2[n, l]*inner(phi[n, l], phi[n, l], 2, -2) == Q(2, n*n*(2*l+1))
    assert N2[n, l]*inner(p[n, l], p[n, l], k2, 3) == Q(3*n*n - l*(l+1), 2)
    for m in range(n+1, 7):
        assert inner(phi[n, l], phi[m, l], 2, -1) == 0
    g = B(Rn, n); q = part(g, Q(1, n)); qq = inner(q, q, k2, 2)
    assert N2[n, l]*qq == Q((n+1)*M, n)
    assert N2[n, l]*inner(q, p[n, l], k2, 2) == -Q(M, 2*n)
    assert inner(q, part(Ham(g, l), Q(1, n)), k2, 2)/qq == Q(1, 2*n*n) - Q(1, n*(n+1))
    if n < 6:
        c = sp.sqrt(Q(n+1, n)**4*M*N2[n+1, l]/N2[n, l])
        assert zero(g.subs(r, n*r/(n+1)) - c*R[n+1, l])
    if n == l+1:
        assert zero(Bm(Rn, n))
    else:
        c = sp.sqrt(Q(n-1, n)**4*(n-l-1)*(n+l)*N2[n-1, l]/N2[n, l])
        assert zero(Bm(Rn, n).subs(r, n*r/(n-1)) - c*R[n-1, l])
        c = sp.sqrt((Q(1, (l+1)**2) - Q(1, n*n))*N2[n, l+1]/N2[n, l])
        assert zero(-D(Rn, r) + l*Rn/r - Rn/(l+1) - c*R[n, l+1])

# exponential mismatch for a second-order operator with rational coefficients
h = Q(1, 2); R2, R3 = R[2, 1], R[3, 1]
W = (1 + r**2)*D(R2, r, 2) + (3 - r**3)/(1 + r)*D(R2, r) + r*R2
slope = (part(D(R3, r), Q(1, 3))/p[3, 1] - part(D(W, r), h)/part(W, h)).subs(r, 10**6)
assert abs(float(slope) - 1/6) < 1e-5             # rational parts contribute O(1/r)

# exact squared distance from a normalised target to {a R2p' + b R2p : deg a, deg b <= d}
def miss2(d, target, ktarget):
    v = [sp.expand(r**j*s) for s in (p[2, 1], part(D(R2, r), h)) for j in range(d+1)]
    piv = sp.Matrix([[e.coeff(r, i) for e in v] for i in range(d+2)]).rref()[1]
    v = [v[i] for i in piv]
    G = sp.Matrix(len(v), len(v), lambda i, j: inner(v[i], v[j], 1, 2))
    b = sp.Matrix([inner(e, target, h + ktarget, 2) for e in v])
    return 1 - (b.T*G.LUsolve(b))[0]/inner(target, target, 2*ktarget, 2)
degs = (1, 2, 4, 6, 8)
miss = [miss2(d, p[3, 1], Q(1, 3)) for d in degs]
assert all(x > 0 for x in miss) and all(x >= y for x, y in zip(miss, miss[1:]))
assert miss[-1] < Q(1, 10**4)
assert miss2(1, p[3, 1].subs(r, 3*r/2), h) == 0   # control: compressed 3p is reached exactly

# loophole: exponential prefactor with Bezout polynomials, 3p -> 4p, fails on 3s -> 4s
s3, s4 = sp.expand(p[3, 1]/r), sp.expand(p[4, 1]/r)
hh = sp.expand(part(D(R3, r), Q(1, 3)))
u0, v0, gcd = sp.gcdex(hh, s3, r)
assert gcd == 1
aB = sp.rem(sp.expand(u0*s4), s3, r); bB = sp.expand(sp.cancel((s4 - aB*hh)/s3))
loop = lambda F: sp.exp(r/12)*(aB*r*D(F, r) + bB*F)
assert zero(loop(R3) - R[4, 1])
assert sp.cancel(part(loop(R[3, 0]), Q(1, 4))/p[4, 0]).has(r)

# worked example 2p -> 3p
n, l = 2, 1; lam = n/(n+1)
Cf = lambda n, l: ((n+1)/n)**2*np.sqrt((n-l)*(n+l+1))
q = part(B(R2, 2), h); qq = inner(q, q, 1, 2); nrm = float(sp.sqrt(N2[2, 1]*qq))
gf = sp.lambdify(r, sp.sqrt(N2[2, 1])*q*sp.exp(-r/2)); R3f = sp.lambdify(r, sp.sqrt(N2[3, 1])*R3)
ov = lambda x: quad(lambda y: x**1.5*gf(x*y)/nrm*R3f(y)*y*y, 0, 150,
                    epsabs=1e-13, epsrel=1e-13, limit=200)[0]
best = minimize_scalar(lambda x: -ov(x), bounds=(0.55, 0.8), method='bounded', options={'xatol': 1e-10})
assert abs(best.x - lam) < 1e-5 and abs(best.fun + 1) < 1e-9   # flat maximum: sqrt(eps) in x
r0A = 4.0; r0 = r0A/a0; dq, tot, sums = q, 0.0, {}
for k in range(31):
    tot += float(sp.sqrt(N2[2, 1])*dq.subs(r, r0)/sp.factorial(k))*np.exp(-r0/2)*((lam-1)*r0)**k
    sums[k] = tot; dq = part(D(dq*sp.exp(-r/2), r), h)
assert abs(tot - Cf(2, 1)*R3f(r0)) < 1e-12

dx = 0.01; x = dx*np.arange(1, 7001)              # finite differences, error O(dx^2)
ev, U = eigh_tridiagonal(1/dx**2 + 1/x**2 - 1/x, -0.5/dx**2*np.ones(len(x)-1),
                         select='i', select_range=(0, 1))
U = U/np.sqrt(dx)*np.sign(U[100])
wv = CubicSpline(x, x*np.gradient(U[:, 0], dx) - x*U[:, 0]/2 + 2*U[:, 0])(lam*x)
Cfd = np.sum(wv*U[:, 1])*dx/lam; dev = np.max(np.abs(wv - lam*Cf(2, 1)*U[:, 1]))
assert abs(ev[0] + 1/8) < 1e-5 and abs(ev[1] + 1/18) < 1e-5
assert abs(Cfd - Cf(2, 1)) < 1e-3 and dev < 3e-4

nodes = lambda e: sorted(float(z)*a0 for z in sp.Poly(sp.expand(e/r), r).nroots())
fmt = lambda v: ', '.join(f'{z:.4f}' for z in v)
q3 = part(B(R3, 3), Q(1, 3))
assert np.allclose(np.array(nodes(q3))*4/3, nodes(p[4, 1]), atol=1e-10)
Eg = float(inner(q, part(Ham(B(R2, 2), 1), h), 1, 2)/qq)
mean = lambda a, k: float(inner(a, a, k, 3)/inner(a, a, k, 2))*a0
print(f'Bohr radius = {a0:.6f} angstrom; hartree = {Eh:.5f} eV')
print(f'n = {n}, l = {l}, dilation lam = {lam:.6f}')
print(f'B_2 R_2p / R_2p (r in bohr) = {sp.cancel(q/p[2, 1])}')
print(f'C(2p->3p) = {Cf(2, 1):.6f}; finite differences: {Cfd:.4f}')
print(f'c for u = rR: {lam*Cf(2, 1):.6f}')
print(f'||B R_2p||^2 = {nrm**2:.6f}; ||B R_2p|| = {nrm:.6f}')
print(f'FD grid step = {dx*a0:.5f} angstrom, box = {x[-1]*a0:.2f} angstrom')
print(f'FD max deviation of laddered u = {dev/np.sqrt(a0):.1e} angstrom^-1/2')
print(f'E_2 = {-Eh/8:.4f} eV (FD {ev[0]*Eh:.4f}); E_3 = {-Eh/18:.4f} eV (FD {ev[1]*Eh:.4f})')
print(f'<H> undilated = {Eg*Eh:.4f} eV = {Eg:.6f} hartree')
print(f'excess over E_3 = {(Eg + 1/18)*Eh:.4f} eV')
print(f'node of B R_2p = {fmt(nodes(q))} angstrom; node of 3p = {fmt(nodes(p[3, 1]))} angstrom')
print(f'<r>: 2p {mean(p[2, 1], 1):.4f}, undilated {mean(q, 1):.4f}, 3p {mean(p[3, 1], Q(2, 3)):.4f} angstrom')
print(f'overlap of normalised undilated state with 2p = {float(N2[2, 1]*inner(q, p[2, 1], 1, 2))/nrm:.5f}')
print(f'overlap of normalised undilated state with 3p = {ov(1.0):.5f}')
print(f'numerically best dilation = {best.x:.5f}, overlap = {-best.fun:.8f}')
print(f'log-slope mismatch at large r = {float(slope)/a0:.4f} 1/angstrom; 1/(n(n+1)) -> {1/6/a0:.4f}')
for d, m2 in zip(degs, miss):
    print(f'best polynomial operator, degree {d}: miss norm = {float(sp.sqrt(m2)):.3e}')
print(f'r0 = {r0A:.1f} angstrom, lam r0 = {lam*r0A:.4f} angstrom')
print(f'R_3p(r0) = {R3f(r0)/a0**1.5:.6f}; C R_3p(r0) = {Cf(2, 1)*R3f(r0)/a0**1.5:.6f} angstrom^-3/2')
for k in (0, 1, 2, 5, 10, 20):
    print(f'Taylor dilation to order {k}: {sums[k]/a0**1.5:.6f} angstrom^-3/2')
print(f'C(3p->4p) = {Cf(3, 1):.6f}; ||B R_3p||^2 = {float(N2[3, 1]*inner(q3, q3, Q(2, 3), 2)):.6f}')
print(f'nodes of B R_3p = {fmt(nodes(q3))} angstrom')
print(f'nodes of 4p = {fmt(nodes(p[4, 1]))} angstrom')
print(f'Bezout 3p->4p (r in bohr, unit leading terms): a = {aB}, b = {bB}')
print('checks complete')
```

Printed output:

```
Bohr radius = 0.529177 angstrom; hartree = 27.21139 eV
n = 2, l = 1, dilation lam = 0.666667
B_2 R_2p / R_2p (r in bohr) = 4 - r
C(2p->3p) = 4.500000; finite differences: 4.5000
c for u = rR: 3.000000
||B R_2p||^2 = 6.000000; ||B R_2p|| = 2.449490
FD grid step = 0.00529 angstrom, box = 37.04 angstrom
FD max deviation of laddered u = 4.9e-05 angstrom^-1/2
E_2 = -3.4014 eV (FD -3.4014); E_3 = -1.5117 eV (FD -1.5117)
<H> undilated = -1.1338 eV = -0.041667 hartree
excess over E_3 = 0.3779 eV
node of B R_2p = 2.1167 angstrom; node of 3p = 3.1751 angstrom
<r>: 2p 2.6459, undilated 4.4098, 3p 6.6147 angstrom
overlap of normalised undilated state with 2p = -0.40825
overlap of normalised undilated state with 3p = 0.72238
numerically best dilation = 0.66667, overlap = 1.00000000
log-slope mismatch at large r = 0.3150 1/angstrom; 1/(n(n+1)) -> 0.3150
best polynomial operator, degree 1: miss norm = 5.349e-01
best polynomial operator, degree 2: miss norm = 2.376e-01
best polynomial operator, degree 4: miss norm = 2.996e-02
best polynomial operator, degree 6: miss norm = 2.738e-03
best polynomial operator, degree 8: miss norm = 2.091e-04
r0 = 4.0 angstrom, lam r0 = 2.6667 angstrom
R_3p(r0) = -0.049672; C R_3p(r0) = -0.223524 angstrom^-3/2
Taylor dilation to order 0: -0.325741 angstrom^-3/2
Taylor dilation to order 1: -0.396917 angstrom^-3/2
Taylor dilation to order 2: -0.304959 angstrom^-3/2
Taylor dilation to order 5: -0.221966 angstrom^-3/2
Taylor dilation to order 10: -0.223523 angstrom^-3/2
Taylor dilation to order 20: -0.223524 angstrom^-3/2
C(3p->4p) = 5.621827; ||B R_3p||^2 = 13.333333
nodes of B R_3p = 2.1939, 5.7437 angstrom
nodes of 4p = 2.9252, 7.6583 angstrom
Bezout 3p->4p (r in bohr, unit leading terms): a = 1/20, b = 19/20 - 7*r/120
checks complete
```
